# Electron binding at a 4H-SiC stacking fault: the shallow-well limit: a program that tests the result

```python
# Result under test: a square well of depth V and width d, uniform mass m,
# binds an electron by E_b = E_0*(1 - 2g/3 + ...), with E_0 = m V^2 d^2 / 2
# and g = m V d^2 (atomic units), when g << 1; E_0 is an upper bound for any g.
# Application: conduction electron at a stacking fault in 4H-SiC (rough values).
# m: mass along the c axis in electron masses; E_b: energy below the host edge.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
FIELD_AU = const.physical_constants["atomic unit of electric field"][0] / 1e8
TIME_AU = const.physical_constants["atomic unit of time"][0] * 1e15


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def leading(m, V, d):
    return m * V**2 * d**2 / 2


def well_root(m, V, d):
    """Root z = k d/2 of the even-state matching condition."""
    z0 = d * np.sqrt(m * V / 2)
    return brentq(lambda z: np.cos(z) - z / z0, 0, min(z0, np.pi / 2),
                  xtol=1e-15)


def binding(m, V, d):
    return V * np.sin(well_root(m, V, d))**2


def grid_levels(m, V, d, half_box, m_in=None, field=0.0, count=1, cells=60):
    """Lowest levels of the finite-difference Hamiltonian.

    Well edges lie midway between grid points. An optional field acts inside
    the well only, so the potential is flat on both sides of it.
    """
    m_in = m if m_in is None else m_in
    h = d / cells
    n = cells + 2 * int(half_box / h)
    x = (np.arange(n) - (n - 1) / 2) * h
    inside = np.abs(x) < d / 2
    potential = np.where(inside, -V, 0.0) + field * np.clip(x, -d/2, d/2)
    mass = np.concatenate([[m], np.where(inside, m_in, m), [m]])
    link = 2 / (mass[:-1] + mass[1:])
    diagonal = potential + (link[:-1] + link[1:]) / (2 * h**2)
    return eigh_tridiagonal(diagonal, -link[1:-1] / (2 * h**2),
                            eigvals_only=True, select="i",
                            select_range=(0, count - 1))


# Rough fault parameters and a deliberately shallow control well
mass = 0.3
depth_eV, shallow_eV, width_A, bilayer_A = 0.9, 0.05, 7.5, 2.5
V, Vs, d = depth_eV / HARTREE, shallow_eV / HARTREE, width_A / BOHR
g, gs = mass * V * d**2, mass * Vs * d**2
E0, Eb = leading(mass, V, d), binding(mass, V, d)
E0s, Ebs = leading(mass, Vs, d), binding(mass, Vs, d)
kappa = np.sqrt(2 * mass * Eb)

# Matching equation against diagonalization, for both wells
fault_grid = -grid_levels(mass, V, d, 15 / kappa)[0]
shallow_grid = -grid_levels(mass, Vs, d, 12 / (mass * Vs * d))[0]
assert abs(fault_grid / Eb - 1) < 1e-3
assert abs(shallow_grid / Ebs - 1) < 1e-3

# First correction coefficient from diagonalization, extrapolated to g = 0
half_grid = -grid_levels(mass, Vs / 2, d, 24 / (mass * Vs * d))[0]
slope_full = (1 - shallow_grid / E0s) / gs
slope_half = (1 - half_grid / leading(mass, Vs / 2, d)) / (gs / 2)
coefficient = 2 * slope_half - slope_full
assert abs(coefficient - 2 / 3) < 0.01  # remainder is of order g squared

# Bounds on the binding energy, in units m = d = 1 where V = g
for strength in (0.1, 0.5, 2.0, 4.0):
    level = -grid_levels(1, strength, 1, 15 / strength + 15)[0]
    trial_bound = strength * (1 - np.exp(-strength)) - strength**2 / 2
    assert trial_bound < level < leading(1, strength, 1)
    assert leading(1, strength, 1) * (1 - strength) < trial_bound

# Energy of the exponential trial function, by quadrature (m = d = 1)
q = 0.5
kinetic = quad(lambda x: q**3 * np.exp(-2 * q * x), 0, 80, limit=200)[0]
inside_part = 2 * quad(lambda x: q * np.exp(-2 * q * x), 0, 0.5)[0]
trial_energy = kinetic - q * inside_part
assert abs(trial_energy - (q**2 / 2 - q * (1 - np.exp(-q)))) < 1e-8

# Peak density never exceeds norm times gradient norm; exponential is equal
profiles = [(lambda x: np.exp(-x), lambda x: -np.exp(-x)),
            (lambda x: np.exp(-x*x/2), lambda x: -x * np.exp(-x*x/2)),
            (lambda x: 1/np.cosh(x), lambda x: -np.tanh(x)/np.cosh(x))]
peak_ratios = []
for f, slope in profiles:
    norm2 = 2 * quad(lambda x: f(x)**2, 0, 30, limit=200)[0]
    grad2 = 2 * quad(lambda x: slope(x)**2, 0, 30, limit=200)[0]
    peak_ratios.append(f(0.0)**2 / np.sqrt(norm2 * grad2))
assert abs(peak_ratios[0] - 1) < 1e-7 and max(peak_ratios[1:]) < 1

# The second bound state appears at g = pi^2/2
threshold = np.pi**2 / 2
assert grid_levels(1, 0.9 * threshold, 1, 40, count=2)[1] > 0
assert grid_levels(1, 1.1 * threshold, 1, 40, count=2)[1] < 0

# Leading term depends on the outside mass; inside mass is a correction
mass_in = 0.4
mixed = -grid_levels(mass, Vs, d, 12 / (mass * Vs * d), m_in=mass_in)[0]
inside_change = mixed / shallow_grid - 1
predicted_change = (mass_in - mass) * Vs * d**2 / 3
assert abs(inside_change / predicted_change - 1) < 0.2  # next order in g
outer = -grid_levels(mass_in, Vs, d, 12 / (mass * Vs * d), m_in=mass)[0]
outside_change = outer / shallow_grid - 1
assert outside_change > 10 * inside_change
fault_mixed = -grid_levels(mass, V, d, 15 / kappa, m_in=mass_in)[0]

# Range of use of the leading formula at this mass and width
g_ten = brentq(lambda s: leading(1, s, 1) / binding(1, s, 1) - 1.1, 0.01, 1)
V_ten = g_ten / (mass * d**2)

# Built-in field: binding is counted from the lower of the two sides
built_in = 1.0
F = built_in / FIELD_AU
polar = -F * d / 2 - grid_levels(mass, V, d, 15 / kappa, field=F)[0]
assert abs((Eb - polar) / (F * d / 2) - 1) < 0.1

# Tunnelling out of the well in a blocking field
blocking = 2.0
F = blocking / FIELD_AU
barrier = Eb - F * d / 2
exponent = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * F)
action = 2 * quad(lambda x: np.sqrt(max(2 * mass * (Eb - F * x), 0)),
                  d / 2, Eb / F)[0]
assert abs(action / exponent - 1) < 1e-5
k_inside = 2 * well_root(mass, V, d) / d
attempt_fs = 2 * d * mass / k_inside * TIME_AU
lifetime_fs = attempt_fs * np.exp(exponent)

# Filling of the well in n-type material, band bending at most E_b (SI)
donors_cm3, permittivity, valleys, plane_mass = 1e16, 10.0, 3, 0.4
bending = Eb * HARTREE
eps = permittivity * const.epsilon_0
donors = donors_cm3 * 1e6
sheet = 2 * np.sqrt(2 * eps * donors * bending / const.e)
depletion = sheet / (2 * donors)
drop = quad(lambda s: const.e * donors * depletion**2 * (1 - s) / eps, 0, 1)[0]
assert abs(drop / bending - 1) < 1e-8
states = valleys * plane_mass * const.m_e / (np.pi * const.hbar**2)
filling_eV = sheet / states / const.e
face_field = const.e * sheet / (2 * eps) / 1e8

print("INPUTS (rough or chosen)")
show("mass along c", mass, "electron masses")
show("fault well depth", depth_eV, "eV")
show("fault well width", width_A, "angstrom")
show("control well depth", shallow_eV, "eV")
print("SHALLOW CONTROL")
show("g", gs)
show("leading binding", E0s * HARTREE, "eV")
show("with first correction", E0s * (1 - 2 * gs / 3) * HARTREE, "eV")
show("matching-equation binding", Ebs * HARTREE, "eV")
show("finite-difference binding", shallow_grid * HARTREE, "eV")
show("correction coefficient from grid", coefficient)
show("change, inside mass 0.3 to 0.4", 100 * inside_change, "percent", 3)
show("change, outside mass 0.3 to 0.4", 100 * outside_change, "percent", 3)
print("FAULT WELL")
show("depth in atomic units", V, "hartree")
show("width in atomic units", d, "bohr")
show("g", g)
show("root z", well_root(mass, V, d))
show("leading binding", E0 * HARTREE, "eV")
show("with first correction", E0 * (1 - 2 * g / 3) * HARTREE, "eV")
show("matching-equation binding", Eb * HARTREE, "eV")
show("same binding", Eb * HARTREE * 1000, "meV")
show("finite-difference binding", fault_grid * HARTREE, "eV")
show("leading / matching", E0 / Eb)
show("decay length of psi", BOHR / kappa, "angstrom")
show("same decay length", BOHR / kappa / 10, "nm")
show("g for 10 percent error", g_ten)
show("depth for 10 percent error", V_ten * HARTREE, "eV")
show("g where second state appears", threshold)
for layers in (1, 2, 3):
    w = layers * bilayer_A / BOHR
    print(f"width {layers * bilayer_A:.1f} angstrom: leading "
          f"{leading(mass, V, w) * HARTREE:.3f} eV, matching "
          f"{binding(mass, V, w) * HARTREE:.3f} eV")
print("NEGLECTED EFFECTS, FAULT WELL")
show("4H period / decay length", 4 * bilayer_A / BOHR * kappa, "", 3)
second_band_eV = 0.1
show("second band spacing, rough input", second_band_eV, "eV")
show("binding / band spacing", Eb * HARTREE / second_band_eV, "", 3)
show("binding, inside mass 0.4", fault_mixed * HARTREE, "eV")
show("built-in field, rough input", built_in, "MV/cm")
show("binding with built-in field", polar * HARTREE, "eV")
show("blocking field, rough input", blocking, "MV/cm")
show("tunnelling barrier at well edge", barrier * HARTREE, "eV", 3)
show("tunnelling exponent", exponent, "", 3)
show("tunnelling lifetime, order only", lifetime_fs, "fs", 2)
for T in (300, 450):
    kT = const.k * T / const.e
    print(f"T = {T} K: kT {kT:.4f} eV, exp(-E_b/kT) "
          f"{np.exp(-Eb * HARTREE / kT):.2e}")
show("donor density, rough input", donors_cm3, "cm^-3")
print(f"relative permittivity {permittivity:.0f}, valleys {valleys}, "
      f"in-plane mass {plane_mass} (rough inputs)")
show("largest sheet density in well", sheet / 1e4, "cm^-2", 3)
show("filling energy at zero temperature", filling_eV, "eV", 2)
show("depletion width each side", depletion * 1e10, "angstrom", 3)
show("depletion field at the well", face_field, "MV/cm", 2)
print("checks complete")
```

Printed output:

```
INPUTS (rough or chosen)
mass along c: 0.3 electron masses
fault well depth: 0.9 eV
fault well width: 7.5 angstrom
control well depth: 0.05 eV
SHALLOW CONTROL
g: 0.1107
leading binding: 0.002768 eV
with first correction: 0.002564 eV
matching-equation binding: 0.00258 eV
finite-difference binding: 0.00258 eV
correction coefficient from grid: 0.6642
change, inside mass 0.3 to 0.4: 1.09 percent
change, outside mass 0.3 to 0.4: 29.1 percent
FAULT WELL
depth in atomic units: 0.03307 hartree
width in atomic units: 14.17 bohr
g: 1.993
root z: 0.7383
leading binding: 0.8969 eV
with first correction: -0.2949 eV
matching-equation binding: 0.4077 eV
same binding: 407.7 meV
finite-difference binding: 0.4077 eV
leading / matching: 2.2
decay length of psi: 5.581 angstrom
same decay length: 0.5581 nm
g for 10 percent error: 0.1521
depth for 10 percent error: 0.06869 eV
g where second state appears: 4.935
width 2.5 angstrom: leading 0.100 eV, matching 0.087 eV
width 5.0 angstrom: leading 0.399 eV, matching 0.256 eV
width 7.5 angstrom: leading 0.897 eV, matching 0.408 eV
NEGLECTED EFFECTS, FAULT WELL
4H period / decay length: 1.79
second band spacing, rough input: 0.1 eV
binding / band spacing: 4.08
binding, inside mass 0.4: 0.4291 eV
built-in field, rough input: 1 MV/cm
binding with built-in field: 0.3711 eV
blocking field, rough input: 2 MV/cm
tunnelling barrier at well edge: 0.333 eV
tunnelling exponent: 3.59
tunnelling lifetime, order only: 72 fs
T = 300 K: kT 0.0259 eV, exp(-E_b/kT) 1.42e-07
T = 450 K: kT 0.0388 eV, exp(-E_b/kT) 2.72e-05
donor density, rough input: 1e+16 cm^-3
relative permittivity 10, valleys 3, in-plane mass 0.4 (rough inputs)
largest sheet density in well: 4.25e+11 cm^-2
filling energy at zero temperature: 0.00085 eV
depletion width each side: 2.12e+03 angstrom
depletion field at the well: 0.038 MV/cm
checks complete
```
